# The multiconfigurational one-parameter hybrid and hybrid pair-density theory for stretched H2: test program

```python
# Result under test: the multiconfigurational one-parameter hybrid (MC1H)
#   E = min_Psi <T+V+lam*W> + (1-lam)*(E_H[n]+E_x[n]) + (1-lam^2)*E_c[n]
# and its comparison with hybrid pair-density functional theory (hybrid tPBE)
#   E = lam*E_CAS + (1-lam)*(<T+V> + E_H[n] + E_ot[n,Pi])   on stretched H2.
# T kinetic, V nuclear attraction, W electron repulsion, n density, lam coupling,
# Pi(r)=|psi(r,r)|^2 on-top pair density, zeta spin polarization.
# A two-electron singlet is psi(1,2) = sum_ij C_ij phi_i(1) phi_j(2), with
# C = p p^T - q q^T; p is a gerade and q an ungerade sigma vector.
# Internal unit: hartree and bohr; printed energies in eV, distances in angstrom.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, mcscf

EV = physical_constants['Hartree energy in eV'][0]
LAM = 0.25


def inverse_sqrt(s):
    e, u = np.linalg.eigh(s)
    return (u / np.sqrt(e)) @ u.T


def transform(eri, x):
    for _ in range(4):
        eri = np.tensordot(eri, x, axes=(0, 0))
    return eri


def two_electron_ground(h, eri, lam):
    """Full CI for two electrons in an orthonormal basis."""
    m = len(h)
    one = np.eye(m)
    ham = np.kron(h, one) + np.kron(one, h)
    ham += lam * eri.transpose(0, 2, 1, 3).reshape(m * m, m * m)
    e, c = eigh(ham, subset_by_index=[0, 0])
    return e[0], c[:, 0].reshape(m, m)


# ---------- exact theorem and coupling dependence on a Hubbard dimer ----------
def dimer_search(d, lam, t, u):
    """min <T+lam*W> over singlets with (n1-n2)/2 = d; s = ionic weight."""
    def f(s):
        hop = np.sqrt(max(s + d, 0) / 2) + np.sqrt(max(s - d, 0) / 2)
        return -2 * np.sqrt(2) * t * np.sqrt(max(1 - s, 0)) * hop + lam * u * s
    return minimize_scalar(f, bounds=(abs(d), 1), method='bounded',
                           options={'xatol': 1e-12}).fun


t_hop, u_site, tilt = 1.0, 6.0, 2.0     # eV


def dimer_state(angles):
    th, ph = angles
    return np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph), np.cos(th)


def dimer_hybrid(angles):
    a, b, c = dimer_state(angles)
    d = a * a - b * b
    e = -2 * np.sqrt(2) * t_hop * c * (a + b) + LAM * u_site * (a * a + b * b)
    return (e + tilt * d + dimer_search(d, 1, t_hop, u_site)
            - dimer_search(d, LAM, t_hop, u_site))


opt = minimize(dimer_hybrid, [0.7, 0.9], method='Nelder-Mead',
               options={'xatol': 1e-8, 'fatol': 1e-12, 'maxiter': 600})
k = -np.sqrt(2) * t_hop
ed, cd = np.linalg.eigh(np.array([[u_site + tilt, k, 0], [k, 0, k],
                                  [0, k, u_site - tilt]]))
a_h, b_h, c_h = dimer_state(opt.x)
d_exact = cd[0, 0]**2 - cd[2, 0]**2
ion_exact = cd[0, 0]**2 + cd[2, 0]**2
ion_hybrid = a_h**2 + b_h**2
assert abs(opt.fun - ed[0]) < 1e-6
assert abs(a_h**2 - b_h**2 - d_exact) < 1e-4
assert ion_hybrid > ion_exact + 0.01
print(f"Dimer t, U, tilt (eV): {t_hop:.1f} {u_site:.1f} {tilt:.1f}; lambda = {LAM}")
print(f"Dimer energy, diagonalization / hybrid (eV): {ed[0]:.6f} {opt.fun:.6f}")
print(f"Dimer (n1-n2)/2, exact / hybrid: {d_exact:.5f} {a_h**2-b_h**2:.5f}")
print(f"Dimer ionic weight, exact / hybrid: {ion_exact:.4f} {ion_hybrid:.4f}")


def dimer_correlation(lam, u):
    return dimer_search(0, lam, 1, u) - dimer_search(0, 0, 1, u) - lam * u / 2


ratios = [dimer_correlation(LAM, u) / dimer_correlation(1, u) for u in (0.1, 4000.)]
assert abs(ratios[0] - LAM**2) < 1e-3 and abs(ratios[1] - LAM) < 2e-3
print(f"E_c(lambda)/E_c at U/t=0.1 and 4000: {ratios[0]:.4f} {ratios[1]:.4f}")

# ---------- scaling law F_lam[n] = lam^2 F_1[n_(1/lam)] on two-electron ions ----
shells = [[0, [0.02 * 2.6**j, 1.0]] for j in range(12)]
ion = gto.M(atom='H 0 0 0', basis={'H': shells}, charge=-1, verbose=0)
xi = inverse_sqrt(ion.intor('int1e_ovlp'))
kin, nuc, rsq = [xi @ ion.intor(s) @ xi for s in ('int1e_kin', 'int1e_nuc', 'int1e_r2')]
eri_ion = transform(ion.intor('int2e'), xi)


def ion_values(z, lam):
    _, c = two_electron_ground(kin + z * nuc, eri_ion, lam)
    dm = 2 * c @ c.T
    w = np.einsum('ij,ikjl,kl->', c, eri_ion, c, optimize=True)
    return np.sum(kin * dm) + lam * w, np.sum(rsq * dm)


half = 0.5
f_half, r_half = ion_values(1.0, half)
f_full, r_full = ion_values(1.0 / half, 1.0)
assert abs(f_half / (half**2 * f_full) - 1) < 1e-3     # finite s basis
assert abs(r_full / (half**2 * r_half) - 1) < 1e-3
print(f"Scaling law, lambda=0.5, two sides (eV): {f_half*EV:.3f} {half**2*f_full*EV:.3f}")


# ---------- density functionals on a grid ----------
def density(phi, dm):
    y = phi[0] @ dm
    rho = np.einsum('xgi,gi->xg', phi, y)
    rho[1:] *= 2
    return rho


def xc_energies(rho, w, zeta):
    """PBE exchange and correlation energies for spin polarization zeta."""
    spins = np.array([rho * (1 + zeta) / 2, rho * (1 - zeta) / 2])
    return [np.sum(w * rho[0] * np.ravel(dft.libxc.eval_xc(code, spins, spin=1)[0]))
            for code in ('PBE,', ',PBE')]


class Hydrogen2:
    def __init__(self, distance):
        self.mol = mol = gto.M(atom=[['H', (0, 0, -distance / 2)],
                                     ['H', (0, 0, distance / 2)]],
                               basis='cc-pvtz', symmetry=True, verbose=0)
        s = mol.intor('int1e_ovlp')
        hcore = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
        eri = mol.intor('int2e')
        names = list(mol.irrep_name)
        blocks = []
        for name in ('A1g', 'A1u'):
            b = mol.symm_orb[names.index(name)]
            blocks.append(b @ inverse_sqrt(b.T @ s @ b))
        self.ng = blocks[0].shape[1]
        x = np.hstack(blocks)
        self.h, self.eri = x.T @ hcore @ x, transform(eri, x)
        self.enuc = mol.energy_nuc()
        xf = inverse_sqrt(s)
        self.fci = self.enuc + two_electron_ground(xf @ hcore @ xf,
                                                   transform(eri, xf), 1.0)[0]
        self.grids = dft.gen_grid.Grids(mol)
        self.grids.level = 2
        self.grids.build()
        self.w = self.grids.weights
        self.phi = mol.eval_gto('GTOval_sph_deriv1', self.grids.coords) @ x

    def vectors(self, v):
        p, q = np.zeros(len(self.h)), np.zeros(len(self.h))
        p[:self.ng], q[self.ng:] = v[:self.ng], v[self.ng:]
        return p, q

    def start(self):
        g = np.linalg.eigh(self.h[:self.ng, :self.ng])[1][:, 0]
        u = np.linalg.eigh(self.h[self.ng:, self.ng:])[1][:, 0]
        return np.concatenate([np.sqrt(0.8) * g, np.sqrt(0.6) * u])

    def evaluate(self, v, lam):
        """MC1H energy, gradient and effective one-electron matrix."""
        p, q = self.vectors(v)
        c = np.outer(p, p) - np.outer(q, q)
        norm = np.sum(c * c)
        dm = 2 * c @ c / norm
        coul = np.einsum('ijkl,kl->ij', self.eri, dm)
        rep = np.einsum('ikjl,kl->ij', self.eri, c)
        f = self.h + (1 - lam) * coul
        pair = lam * np.sum(c * rep) / norm
        e = self.enuc + np.sum(self.h * dm) + pair + (1 - lam) * np.sum(coul * dm) / 2
        if lam < 1:
            rho = density(self.phi, dm)
            for code, weight in (('PBE,', 1 - lam), (',PBE', 1 - lam**2)):
                exc, vxc = dft.libxc.eval_xc(code, rho, spin=0, deriv=1)[:2]
                e += weight * np.sum(self.w * rho[0] * np.ravel(exc))
                y = (0.5 * self.w * np.ravel(vxc[0]))[:, None] * self.phi[0]
                vs = 2 * self.w * np.ravel(vxc[1])
                for a in (1, 2, 3):
                    y = y + (vs * rho[a])[:, None] * self.phi[a]
                m = self.phi[0].T @ y
                f = f + weight * (m + m.T)
        eps = np.sum(f * dm) + pair
        g = 2 / norm * (f @ c + c @ f + lam * rep - eps * c)
        grad = np.concatenate([(2 * g @ p)[:self.ng], (-2 * g @ q)[self.ng:]])
        return e, grad, f

    def solve(self, lam, v0=None):
        res = minimize(lambda v: self.evaluate(v, lam)[:2],
                       self.start() if v0 is None else v0, jac=True,
                       method='BFGS', options={'gtol': 1e-6, 'maxiter': 300})
        assert np.max(np.abs(res.jac)) < 1e-4
        return res.fun, res.x

    def analysis(self, v):
        """Density data, one-body plus Hartree energy, translated polarization."""
        p, q = self.vectors(v)
        c = np.outer(p, p) - np.outer(q, q)
        c /= np.linalg.norm(c)
        dm = 2 * c @ c
        rho = density(self.phi, dm)
        base = self.enuc + np.sum(self.h * dm)
        base += np.einsum('ij,ijkl,kl->', dm, self.eri, dm, optimize=True) / 2
        ontop = np.einsum('gi,gi->g', self.phi[0] @ c, self.phi[0])**2
        ratio = 4 * ontop / np.maximum(rho[0], 1e-15)**2
        zeta = np.sqrt(np.clip(1 - ratio, 0, 1))
        occ_u = 2 * np.dot(q, q)**2 / (np.dot(p, p)**2 + np.dot(q, q)**2)
        return rho, base, zeta, occ_u


# ---------- separate hydrogen atom ----------
atom = gto.M(atom='H 0 0 0', basis='cc-pvtz', spin=1, verbose=0)
h_at = (atom.intor('int1e_kin') + atom.intor('int1e_nuc'))[:3, :3]   # s functions
s_at = atom.intor('int1e_ovlp')[:3, :3]
eri_at = atom.intor('int2e')[:3, :3, :3, :3]
g_at = dft.gen_grid.Grids(atom)
g_at.level = 2
g_at.build()
phi_at = atom.eval_gto('GTOval_sph_deriv1', g_at.coords)[:, :, :3]
ea, ca = eigh(h_at, s_at)
E_ATOM = ea[0]


def atom_parts(c, zeta):
    dm = np.outer(c, c) / (c @ s_at @ c)
    hartree = np.einsum('ij,ijkl,kl->', dm, eri_at, dm) / 2
    ex, ec = xc_energies(density(phi_at, dm), g_at.weights, zeta)
    return np.sum(h_at * dm), hartree, ex, ec


def atom_mc1h(lam):
    def f(c):
        one, hartree, ex, ec = atom_parts(c, 0.0)
        return one + (1 - lam) * (hartree + ex) + (1 - lam**2) * ec
    return minimize(f, ca[:, 0], method='BFGS', options={'gtol': 1e-5}).fun


_, hart, ex0, ec0 = atom_parts(ca[:, 0], 0.0)
_, _, ex1, ec1 = atom_parts(ca[:, 0], 1.0)
print(f"H atom energy in cc-pVTZ (eV): {E_ATOM*EV:.3f}")
print(f"H atom Hartree energy (eV): {hart*EV:.3f}")
print(f"H atom PBE exchange, zeta=0 / 1 (eV): {ex0*EV:.3f} {ex1*EV:.3f}")
print(f"H atom PBE correlation, zeta=0 / 1 (eV): {ec0*EV:.3f} {ec1*EV:.3f}")

# ---------- H2 curve ----------
print("H2 energies relative to two H atoms (eV), lambda = 0.25 in both hybrids")
print("R(angstrom)  full CI   CASSCF     MC1H     tPBE   hybrid tPBE")
rows = []
for dist in (0.74, 1.5, 2.5, 4.0, 8.0):
    h2 = Hydrogen2(dist)
    e_cas, v_cas = h2.solve(1.0)
    e_mc, v_mc = h2.solve(LAM, v_cas)
    assert h2.fci < e_cas + 1e-7
    rho, base, zeta, occ_cas = h2.analysis(v_cas)
    ex_t, ec_t = xc_energies(rho, h2.w, zeta)
    ec_plain = xc_energies(rho, h2.w, 0.0)[1]
    e_pdft = base + ex_t + ec_t
    e_hyb = LAM * e_cas + (1 - LAM) * e_pdft
    rho_mc, _, _, occ_mc = h2.analysis(v_mc)
    if dist < 5:
        assert occ_mc < occ_cas          # weaker repulsion, less correlated state
    # uniformly scaled density n_(1/lam) on the correspondingly scaled grid
    scaled = rho_mc / LAM**3
    scaled[1:] /= LAM
    ex_s, ec_s = xc_energies(scaled, h2.w * LAM**3, 0.0)
    ex_m, ec_m = xc_energies(rho_mc, h2.w, 0.0)
    assert abs(LAM * ex_s / ex_m - 1) < 1e-5
    e_frozen = h2.evaluate(v_cas, LAM)[0]
    assert e_frozen > e_mc - 1e-7
    e_weight = e_frozen - (LAM - LAM**2) * ec_plain
    split = (e_frozen - e_mc, e_weight - e_frozen, e_hyb - e_weight)
    mean_zeta = np.sum(h2.w * rho[0] * zeta) / 2
    rel = [(e - 2 * E_ATOM) * EV for e in (h2.fci, e_cas, e_mc, e_pdft, e_hyb)]
    print(f"{dist:8.2f}   " + " ".join(f"{e:8.3f}" for e in rel))
    rows.append((dist, occ_cas, occ_mc, mean_zeta, split,
                 LAM**2 * (ec_m - ec_s), rel))

    if dist == 0.74:                     # Kohn-Sham limit
        ks = dft.RKS(h2.mol)
        ks.xc, ks.grids = 'PBE', h2.grids
        e_ks = ks.kernel()
        e_zero = h2.solve(0.0)[0]
        assert abs(e_zero - e_ks) < 1e-5
        ks_pair = (e_zero * EV, e_ks * EV)
    if dist == 1.5:                      # CASSCF limit, gradient, stationarity
        mf = scf.RHF(h2.mol).run()
        e_ref = mcscf.CASSCF(mf, 2, 2).kernel()[0]
        assert abs(e_ref - e_cas) < 1e-6
        cas_pair = (e_cas * EV, e_ref * EV)
        v0 = h2.start()
        step = np.random.default_rng(1).normal(size=len(v0))
        step /= np.linalg.norm(step)
        fd = (h2.evaluate(v0 + 1e-4 * step, LAM)[0]
              - h2.evaluate(v0 - 1e-4 * step, LAM)[0]) / 2e-4
        assert abs(fd - h2.evaluate(v0, LAM)[1] @ step) < 1e-5 * (1 + abs(fd))
        p, q = h2.vectors(v_mc)
        coef = np.array([p @ p, -(q @ q)])
        coef /= np.linalg.norm(coef)
        g, u = p / np.linalg.norm(p), q / np.linalg.norm(q)
        f = h2.evaluate(v_mc, LAM)[2]

        def integral(a, b, c, d):
            return np.einsum('ijkl,i,j,k,l->', h2.eri, a, b, c, d, optimize=True)
        kgu = LAM * integral(g, u, g, u)
        ci = np.array([[2 * g @ f @ g + LAM * integral(g, g, g, g), kgu],
                       [kgu, 2 * u @ f @ u + LAM * integral(u, u, u, u)]])
        eig, vec = np.linalg.eigh(ci)
        assert abs(abs(vec[:, 0] @ coef) - 1) < 1e-6
        ci_data = (coef[0], coef[1], eig[0] * EV, (e_mc - h2.enuc) * EV)

print("R(angstrom)  sigma_u occupation CASSCF / MC1H   mean zeta_t")
for r in rows:
    print(f"{r[0]:8.2f}   {r[1]:8.4f} {r[2]:8.4f} {r[3]:8.4f}")
print("hybrid tPBE minus MC1H (eV): relaxation, correlation weight, translation")
for r in rows:
    print(f"{r[0]:8.2f}   " + " ".join(f"{x*EV:8.3f}" for x in r[4]))
print("Change of MC1H energy if correlation density is scaled, fixed n (eV)")
for r in rows:
    print(f"{r[0]:8.2f}   {r[5]*EV:8.3f}")
print(f"lambda=0 limit, 0.74 angstrom, MC1H / Kohn-Sham (eV): {ks_pair[0]:.4f} {ks_pair[1]:.4f}")
print(f"lambda=1 limit, 1.5 angstrom, MC1H / CASSCF (eV): {cas_pair[0]:.4f} {cas_pair[1]:.4f}")
print(f"MC1H coefficients at 1.5 angstrom, gg and uu: {ci_data[0]:.4f} {ci_data[1]:.4f}")
print(f"MC1H eigenvalue / electronic energy, 1.5 angstrom (eV): {ci_data[2]:.3f} {ci_data[3]:.3f}")

# ---------- dissociation limits from the separate atom ----------
limit_mc = 2 * (atom_mc1h(LAM) - E_ATOM) * EV
limit_hyb = 2 * (1 - LAM) * (hart + ex1 + ec1) * EV
far = rows[-1][6]
tol = 2e-4 * EV                          # quadrature and residual overlap at 8 angstrom
assert abs(far[0]) < tol and abs(far[1]) < tol
assert abs(far[2] - limit_mc) < tol
assert abs(far[4] - limit_hyb) < tol
assert abs(far[4]) < abs(far[2]) / 5
print(f"MC1H limit, two atoms / H2 at 8 angstrom (eV): {limit_mc:.3f} {far[2]:.3f}")
print(f"Hybrid tPBE limit, two atoms / H2 at 8 angstrom (eV): {limit_hyb:.3f} {far[4]:.3f}")
for lam in (0.0, 0.5, 0.75):
    print(f"MC1H atomic-limit error at lambda={lam:.2f} (eV): {2*(atom_mc1h(lam)-E_ATOM)*EV:.3f}")
print("checks complete")
```

Printed output:

```
Dimer t, U, tilt (eV): 1.0 6.0 2.0; lambda = 0.25
Dimer energy, diagonalization / hybrid (eV): -0.660117 -0.660117
Dimer (n1-n2)/2, exact / hybrid: -0.05848 -0.05848
Dimer ionic weight, exact / hybrid: 0.1062 0.3286
E_c(lambda)/E_c at U/t=0.1 and 4000: 0.0625 0.2493
Scaling law, lambda=0.5, two sides (eV): 26.297 26.296
H atom energy in cc-pVTZ (eV): -13.601
H atom Hartree energy (eV): 8.504
H atom PBE exchange, zeta=0 / 1 (eV): -6.911 -8.325
H atom PBE correlation, zeta=0 / 1 (eV): -0.406 -0.163
H2 energies relative to two H atoms (eV), lambda = 0.25 in both hybrids
R(angstrom)  full CI   CASSCF     MC1H     tPBE   hybrid tPBE
    0.74     -4.700   -4.130   -4.554   -4.641   -4.513
    1.50     -1.811   -1.576   -1.540   -1.852   -1.783
    2.50     -0.138   -0.120    1.048   -0.076   -0.087
    4.00     -0.002   -0.001    1.555    0.035    0.026
    8.00     -0.000   -0.000    1.566    0.033    0.025
R(angstrom)  sigma_u occupation CASSCF / MC1H   mean zeta_t
    0.74     0.0240   0.0017   0.3937
    1.50     0.1886   0.0197   0.6724
    2.50     0.6987   0.2624   0.9320
    4.00     0.9674   0.8806   0.9951
    8.00     1.0000   0.9999   1.0000
hybrid tPBE minus MC1H (eV): relaxation, correlation weight, translation
    0.74      0.263    0.223   -0.445
    1.50      0.540    0.190   -0.973
    2.50      0.312    0.156   -1.603
    4.00      0.068    0.152   -1.750
    8.00      0.062    0.152   -1.756
Change of MC1H energy if correlation density is scaled, fixed n (eV)
    0.74      0.013
    1.50      0.013
    2.50      0.007
    4.00      0.006
    8.00      0.006
lambda=0 limit, 0.74 angstrom, MC1H / Kohn-Sham (eV): -31.7304 -31.7304
lambda=1 limit, 1.5 angstrom, MC1H / CASSCF (eV): -28.7768 -28.7768
MC1H coefficients at 1.5 angstrom, gg and uu: 0.9951 -0.0992
MC1H eigenvalue / electronic energy, 1.5 angstrom (eV): -21.771 -38.341
MC1H limit, two atoms / H2 at 8 angstrom (eV): 1.566 1.566
Hybrid tPBE limit, two atoms / H2 at 8 angstrom (eV): 0.025 0.025
MC1H atomic-limit error at lambda=0.00 (eV): 2.255
MC1H atomic-limit error at lambda=0.50 (eV): 0.958
MC1H atomic-limit error at lambda=0.75 (eV): 0.435
checks complete
```
